# Entropy production when Cattaneo heat flow runs from cold to hot: a program that tests the result

```python
# Result under test: with entropy density s = s0(u) - alpha q^2/2, where
# alpha = tau/(kappa T^2), and entropy flux q/T, the Cattaneo law
# tau dq/dt + q = -kappa dT/dx gives the entropy production
#   sigma = q^2/(kappa T^2) - (q^2/2) (d alpha/dT) dT/dt,
# nonnegative to second order even while heat flows from cold to hot.
# u: energy density, c: heat capacity per volume, kappa: conductivity,
# tau: resistive relaxation time, v: phonon speed, d: slab thickness.
# Slab mode: T = T0 + a(t) cos(kx), q = b(t) sin(kx), k = pi/d.
import numpy as np
import sympy as sp
from scipy.constants import k as kB, hbar
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------- symbolic balance for power-law material functions ----------
X, t_ = sp.symbols("X t", real=True)
Ts, c0, K0, r0 = sp.symbols("Ts c0 K0 r0", positive=True)
qs, Tx, Tt, qx, qt = sp.symbols("qs Tx Tt qx qt", real=True)
Tf, qf = sp.Function("T")(X, t_), sp.Function("q")(X, t_)


def plain(expr):
    """Replace fields and their first derivatives by ordinary symbols."""
    expr = expr.subs({sp.diff(Tf, X): Tx, sp.diff(Tf, t_): Tt,
                      sp.diff(qf, X): qx, sp.diff(qf, t_): qt})
    return expr.subs({Tf: Ts, qf: qs})


for m, p, r in [(3, 3, 0), (1, 2, -1), (2, -1, 3), (1, 1, 3)]:
    cap, cond, relax = c0 * Ts**m, K0 * Ts**p, r0 * Ts**r
    alpha_s = relax / (cond * Ts**2)
    s_field = c0 * Tf**m / m - alpha_s.subs(Ts, Tf) * qf**2 / 2
    energy = {Tt: -qx / cap}
    # Cattaneo law with entropy flux q/T
    balance = plain(sp.diff(s_field, t_) + sp.diff(qf / Tf, X))
    balance = balance.subs(qt, -(qs + cond * Tx) / relax).subs(energy)
    claim = qs**2 / (cond * Ts**2) * (
        1 + sp.Rational(2 + p - r, 2) * relax * Tt / Ts)
    assert sp.simplify(balance - claim.subs(energy)) == 0
    # generalized law built on 1/theta = ds/du at fixed q
    inv_theta = 1 / Ts - qs**2 * sp.diff(alpha_s, Ts) / (2 * cap)
    inv_field = inv_theta.subs({Ts: Tf, qs: qf})
    law = (plain(sp.diff(inv_field, X)) - qs**1 / (cond * Ts**2)) / alpha_s
    balance = plain(sp.diff(s_field, t_) + sp.diff(qf * inv_field, X))
    balance = balance.subs(qt, law).subs(energy)
    assert sp.simplify(balance - qs**2 / (cond * Ts**2)) == 0


# ---------- entropy of a drifting phonon gas (v = kB = hbar = 1) ----------
def phonon_gas(beta):
    """Energy density, heat flux and entropy at drift speed beta."""
    g, wg = np.polynomial.legendre.leggauss(240)
    root = 0.5 * (g + 1) * np.sqrt(60.0)
    x, wx = root**2, 0.5 * np.sqrt(60.0) * wg * 2 * root
    mu, wm = np.polynomial.legendre.leggauss(24)
    n = 1 / np.expm1(x[:, None] * (1 - beta * mu))
    w = (wx * x**2)[:, None] * wm
    boson = (1 + n) * np.log1p(n) - n * np.log(n)
    return (np.sum(w * x[:, None] * n), np.sum(w * x[:, None] * mu * n),
            np.sum(w * boson))


u_rest, _, s_rest = phonon_gas(0.0)
drift_ratio = {}
for beta in (0.1, 0.02):
    u_d, q_d, s_d = phonon_gas(beta)
    T_eq = (u_d / u_rest)**0.25
    deficit = s_rest * T_eq**3 - s_d
    c_eq = 4 * u_d / T_eq
    drift_ratio[beta] = deficit / (3 * q_d**2 / (2 * c_eq * T_eq**2))
assert abs(drift_ratio[0.02] - 1) < 2e-3
assert abs(drift_ratio[0.02] - 1) < 0.1 * abs(drift_ratio[0.1] - 1)

# ---------- worked example: parameters in SI ----------
T0, a0, d, v = 15.0, 0.15, 5e-3, 4000.0
tau, tau_N = 1e-6, 2e-8
T_umklapp, width = 150.0, 1e-2
c = 2 * np.pi**2 / 5 * kB * (kB * T0 / (hbar * v))**3
kappa = c * v**2 * tau / 3
D = kappa / c
k = np.pi / d


def make_mode(amp, kk):
    Om = np.sqrt(D * kk**2 / tau - 1 / (4 * tau**2))

    def amplitudes(t):
        e = amp * np.exp(-t / (2 * tau))
        return (e * (np.cos(Om * t) + np.sin(Om * t) / (2 * tau * Om)),
                e * kappa * kk / (tau * Om) * np.sin(Om * t))
    return Om, amplitudes


Omega, ab = make_mode(a0, k)
t1 = (np.pi - np.arctan(2 * Omega * tau)) / Omega
t2 = np.pi / Omega
a_rev = -a0 * np.exp(-np.pi / (2 * Omega * tau))


def slab_temperature(thick, time, cells=100):
    """Finite-volume Cattaneo solution, insulated faces, cosine start."""
    G = (np.eye(cells, k=1) - np.eye(cells))[:-1] * cells
    M = np.block([[np.zeros((cells, cells)), D * tau / thick**2 * G.T],
                  [-G, -np.eye(cells - 1)]])
    centre = (np.arange(cells) + 0.5) / cells
    start = np.r_[a0 * np.cos(np.pi * centre), np.zeros(cells - 1)]
    return centre, (expm(M * time / tau) @ start)[:cells]


xc, T_num = slab_temperature(d, t2)
assert np.max(abs(T_num - a_rev * np.cos(np.pi * xc))) < 1e-3 * a0
assert abs(slab_temperature(d, t1)[1][0]) < 1e-3 * a0
d_crit = 2 * np.pi * np.sqrt(D * tau)
Om_near, _ = make_mode(a0, np.pi / (0.95 * d_crit))
assert slab_temperature(0.95 * d_crit, np.pi / Om_near)[1][0] < 0
assert slab_temperature(1.05 * d_crit, np.pi / Om_near)[1][0] > 0


# ---------- local entropy production straight from its definition ----------
def production(x, t, mode, kk, factor=1.0):
    """ds/dt + d(q/T)/dx by differences; factor scales the flux term."""
    def fields(xx, tt):
        a, b = mode(tt)
        return T0 + a * np.cos(kk * xx), b * np.sin(kk * xx)

    def entropy(tt):
        T, q = fields(x, tt)
        return c * np.log(T / T0) - factor * tau * q**2 / (2 * kappa * T**2)

    def flux(xx):
        T, q = fields(xx, t)
        return q / T

    def slope(f, z, h):
        return (8 * (f(z + h) - f(z - h)) - f(z + 2*h) + f(z - 2*h)) / (12*h)
    return slope(entropy, t, 1e-3 * tau) + slope(flux, x, 1e-3 / kk)


def bracket_and_formula(x, t, mode, kk):
    a, b = mode(t)
    T, q = T0 + a * np.cos(kk * x), b * np.sin(kk * x)
    bracket = 1 - tau * kk * b * np.cos(kk * x) / (c * T)
    return bracket, q**2 / (kappa * T**2) * bracket


xg, tg = np.meshgrid(np.linspace(0.03, 0.97, 41) * d,
                     np.linspace(0.01, 5, 401) * tau)
sig = production(xg, tg, ab, k)
_, sig_formula = bracket_and_formula(xg, tg, ab, k)
sig_max = sig.max()
assert np.max(abs(sig - sig_formula)) < 1e-6 * sig_max
assert sig.min() > -1e-7 * sig_max
wrong = {f: production(xg, tg, ab, k, f).min() / sig_max
         for f in (0.0, 0.9, 1.1)}
assert max(wrong.values()) < -1e-4

# large-amplitude case: constant-coefficient Cattaneo can give sigma < 0
k_big, a_big = 4 * k, 0.9 * T0
_, ab_big = make_mode(a_big, k_big)
sig_big = production(xg, tg, ab_big, k_big)
br_big, form_big = bracket_and_formula(xg, tg, ab_big, k_big)
assert np.max(abs(sig_big - form_big)) < 1e-5 * np.max(abs(form_big))
low = np.unravel_index(np.argmin(sig_big), sig_big.shape)
assert sig_big[low] < 0 and br_big[low] < 0

# ---------- entropy ledger of the insulated slab ----------
g, wg = np.polynomial.legendre.leggauss(40)
xq, wq = 0.5 * d * (g + 1), 0.5 * d * wg


def ledger(t):
    a, b = ab(t)
    T = T0 + a * np.cos(k * xq)
    S_eq = c * np.sum(wq * np.log1p(a * np.cos(k * xq) / T0))
    S_fl = -np.sum(wq * tau * (b * np.sin(k * xq))**2 / (2 * kappa * T**2))
    return S_eq, S_fl


history = np.array([ledger(t) for t in np.linspace(0, 6, 241) * tau])
assert np.all(np.diff(history.sum(axis=1)) > 0)
assert np.min(np.diff(history[:, 0])) < 0
tq, wt = 0.5 * (t1 + t2 + (t2 - t1) * g), 0.5 * (t2 - t1) * wg
produced = sum(w * np.sum(wq * bracket_and_formula(xq, t, ab, k)[1])
               for t, w in zip(tq, wt))
S1, S2 = ledger(t1), ledger(t2)
assert abs(sum(S2) - sum(S1) - produced) < 1e-6 * produced
assert abs(S2[0] / (-c * d * a_rev**2 / (4 * T0**2)) - 1) < 1e-3
heat_up = np.sum(wt * ab(tq)[1])
assert abs(heat_up / (c * abs(a_rev) / k) - 1) < 1e-8

# ---------- snapshot at mid-slab, halfway through the reversal ----------
tm = 0.5 * (t1 + t2)
am, bm = ab(tm)
grad = -k * am
sig_cl = production(d / 2, tm, ab, k, 0.0)
sig_mid = production(d / 2, tm, ab, k)
assert bm * grad > 0 and sig_cl < 0 < sig_mid
assert abs(sig_cl / (-bm * grad / T0**2) - 1) < 1e-5
assert abs(sig_mid / (bm**2 / (kappa * T0**2)) - 1) < 1e-5


# ---------- kinetic moment hierarchy: what Cattaneo leaves out ----------
def kinetic_reversal(t_normal, orders=14):
    """Gray phonon kinetics, specular faces; Legendre angular moments."""
    L = np.zeros((orders, orders), complex)
    for l in range(orders):
        if l > 0:
            L[l, l - 1] = -1j * k * v * tau * l / (2 * l + 1)
            L[l, l] = -1 - (tau / t_normal if l > 1 else 0)
        if l + 1 < orders:
            L[l, l + 1] = -1j * k * v * tau * (l + 1) / (2 * l + 1)

    def moments(s):
        return expm(L * s)[:, 0]
    s1 = brentq(lambda s: moments(s)[0].real, 1.0, 2.0)
    s2 = brentq(lambda s: -moments(s)[1].imag, 1.8, 3.0)
    return s1 * tau, s2 * tau, a0 * moments(s2)[0].real


fast = kinetic_reversal(1e-4 * tau)
assert np.allclose(fast, (t1, t2, a_rev), rtol=2e-3, atol=0)
kin = kinetic_reversal(tau_N)
assert kin[0] < kin[1] and kin[2] < 0

ts = np.linspace(0, 5, 5001) * tau
b_peak = np.max(abs(ab(ts)[1]))
rate = tau * k * b_peak / (c * T0)
layer = np.sqrt(2 * v**2 * tau_N / 5 / Omega)
drift = 3 * b_peak / (c * T0)

# ---------- printed numbers ----------
nJ = 1e5  # J/m^2 to nJ/cm^2
print(f"mean temperature T0 = {T0:.1f} K")
print(f"initial amplitude a0 = {a0:.3f} K")
print(f"slab thickness d = {d*1e3:.1f} mm")
print(f"phonon speed v = {v:.0f} m/s")
print(f"resistive time tau = {tau*1e6:.2f} us")
print(f"normal-collision time = {tau_N*1e6:.3f} us")
print(f"Debye heat capacity c = {c*1e-3:.3f} mJ/(cm^3 K)")
print(f"conductivity kappa = {kappa*1e-2:.1f} W/(cm K)")
print(f"second-sound speed sqrt(kappa/(c tau)) = {np.sqrt(D/tau):.0f} m/s")
print(f"wavenumber k = {k*1e-2:.4f} 1/cm")
print(f"4 tau kappa k^2/c = {4*tau*D*k**2:.3f} (no unit)")
print(f"greatest thickness for reversal = {d_crit*1e3:.2f} mm")
print(f"angular frequency Omega = {Omega*1e-6:.4f} rad/us")
print(f"reversal starts t1 = {t1*1e6:.4f} us")
print(f"reversal ends t2 = {t2*1e6:.4f} us")
print(f"reversal lasts = {(t2-t1)*1e6:.4f} us")
print(f"amplitude a(t2) = {a_rev*1e3:.2f} mK")
print(f"heat carried cold to hot at mid-slab = {heat_up*1e2:.2f} uJ/cm^2")
print(f"peak heat flux in mode = {b_peak*1e-4:.2f} W/cm^2")
print(f"snapshot time = {tm*1e6:.4f} us")
print(f"snapshot amplitude a = {am*1e3:.2f} mK")
print(f"snapshot gradient dT/dx = {grad*1e-2:.4f} K/cm")
print(f"snapshot heat flux q = {bm*1e-4:.2f} W/cm^2")
print(f"snapshot classical production = {sig_cl*1e-3:.3f} mW/(cm^3 K)")
print(f"snapshot flux-term part = {(sig_mid-sig_cl)*1e-3:.3f} mW/(cm^3 K)")
print(f"snapshot full production = {sig_mid*1e-3:.3f} mW/(cm^3 K)")
print(f"flux entropy at t1 = {S1[1]*nJ:.3f} nJ/(cm^2 K)")
print(f"equilibrium entropy change t1 to t2 = "
      f"{(S2[0]-S1[0])*nJ:.3f} nJ/(cm^2 K)")
print(f"entropy produced t1 to t2 = {produced*nJ:.3f} nJ/(cm^2 K)")
for f, low_value in wrong.items():
    print(f"lowest sigma/peak sigma, flux term x {f:.1f} = {low_value:.4f}")
for beta, ratio in drift_ratio.items():
    print(f"phonon entropy deficit/formula, drift {beta:.2f} v = {ratio:.5f}")
print(f"large case: amplitude = {a_big:.2f} K")
print(f"large case: wavenumber = {k_big*1e-2:.3f} 1/cm")
print(f"large case: 1 + tau (dT/dt)/T at lowest grid sigma = {br_big[low]:.3f}")
print(f"large case: lowest grid sigma = {sig_big[low]*1e-6:.1f} W/(cm^3 K)")
print(f"kinetic model: reversal starts = {kin[0]*1e6:.4f} us")
print(f"kinetic model: reversal ends = {kin[1]*1e6:.4f} us")
print(f"kinetic model: amplitude at end = {kin[2]*1e3:.2f} mK")
print(f"neglected: change of c over a0 = {300*a0/T0:.1f} %")
print(f"assumed umklapp temperature in exp(Tu/T) = {T_umklapp:.0f} K")
print(f"neglected: change of tau over a0 = {100*T_umklapp*a0/T0**2:.1f} %")
print(f"largest tau |dT/dt|/T0, constant kappa = {100*rate:.2f} %")
print(f"same correction, Debye kappa ~ T^3 = {250*rate:.2f} %")
print(f"side-wall viscous layer = {layer*1e3:.3f} mm")
print(f"assumed slab width = {width*1e3:.0f} mm")
print(f"peak phonon drift speed / v = {100*drift/v:.2f} %")
print("checks complete")
```

Printed output:

```
mean temperature T0 = 15.0 K
initial amplitude a0 = 0.150 K
slab thickness d = 5.0 mm
phonon speed v = 4000 m/s
resistive time tau = 1.00 us
normal-collision time = 0.020 us
Debye heat capacity c = 6.450 mJ/(cm^3 K)
conductivity kappa = 344.0 W/(cm K)
second-sound speed sqrt(kappa/(c tau)) = 2309 m/s
wavenumber k = 6.2832 1/cm
4 tau kappa k^2/c = 8.422 (no unit)
greatest thickness for reversal = 14.51 mm
angular frequency Omega = 1.3622 rad/us
reversal starts t1 = 1.4114 us
reversal ends t2 = 2.3063 us
reversal lasts = 0.8949 us
amplitude a(t2) = -47.35 mK
heat carried cold to hot at mid-slab = 48.60 uJ/cm^2
peak heat flux in mode = 142.83 W/cm^2
snapshot time = 1.8589 us
snapshot amplitude a = -36.11 mK
snapshot gradient dT/dx = 0.2269 K/cm
snapshot heat flux q = 53.79 W/cm^2
snapshot classical production = -54.241 mW/(cm^3 K)
snapshot flux-term part = 91.622 mW/(cm^3 K)
snapshot full production = 37.381 mW/(cm^3 K)
flux entropy at t1 = -19.656 nJ/(cm^2 K)
equilibrium entropy change t1 to t2 = -8.033 nJ/(cm^2 K)
entropy produced t1 to t2 = 11.624 nJ/(cm^2 K)
lowest sigma/peak sigma, flux term x 0.0 = -0.2149
lowest sigma/peak sigma, flux term x 0.9 = -0.0014
lowest sigma/peak sigma, flux term x 1.1 = -0.0117
phonon entropy deficit/formula, drift 0.10 v = 1.00585
phonon entropy deficit/formula, drift 0.02 v = 1.00023
large case: amplitude = 13.50 K
large case: wavenumber = 25.133 1/cm
large case: 1 + tau (dT/dt)/T at lowest grid sigma = -2.949
large case: lowest grid sigma = -5579.0 W/(cm^3 K)
kinetic model: reversal starts = 1.4265 us
kinetic model: reversal ends = 2.3162 us
kinetic model: amplitude at end = -45.31 mK
neglected: change of c over a0 = 3.0 %
assumed umklapp temperature in exp(Tu/T) = 150 K
neglected: change of tau over a0 = 10.0 %
largest tau |dT/dt|/T0, constant kappa = 0.93 %
same correction, Debye kappa ~ T^3 = 2.32 %
side-wall viscous layer = 0.307 mm
assumed slab width = 10 mm
peak phonon drift speed / v = 1.11 %
checks complete
```
